# First-Order Orbitals in Parallel-Transport and Diagonal Gauges: Valence Rotation and Density: a numerical check

```python
"""
Result under test: first-order occupied orbitals in the diagonal gauge equal
those in the parallel-transport gauge plus a rotation among occupied orbitals,
    A[j,i] = h[j,i] / (e[i] - e[j]),   h[j,i] = <j|H1|i>,
which diverges when e[i] -> e[j] at nonzero h[j,i], but cancels in the
first-order density of equally filled orbitals.
Symbols: H0, H1 = unperturbed and first-order Hamiltonian; e = orbital energies;
Q = projector on empty states; n1 = first-order density.
Part 1 uses random complex matrices. Part 2 uses four electrons in a
one-dimensional double well (eV, angstrom) with mean-field potential K*n(x)
and a uniform field of potential energy F*x.
"""
import numpy as np
from scipy import constants as const

# ---------------------------------------------------------------- part 1
rng = np.random.default_rng(7)
DIM, NOCC, STEP = 12, 4, 1e-4


def random_hermitian(size):
    m = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (m + m.conj().T) / 2


def make_problem(occupied_energies):
    basis = np.linalg.eigh(random_hermitian(DIM))[1]
    energies = np.concatenate([occupied_energies,
                               np.linspace(0.8, 4.0, DIM - NOCC)])
    h0 = (basis * energies) @ basis.conj().T
    return h0, 0.3 * random_hermitian(DIM), energies, basis[:, :NOCC]


def sternheimer(h0, h1, energies, occ):
    """Empty-space part of the first-order orbitals, by linear solves."""
    p = occ @ occ.conj().T
    q = np.eye(len(h0)) - p
    rhs = -q @ h1 @ occ
    cols = [np.linalg.solve(h0 + 50.0 * p - energies[i] * np.eye(len(h0)),
                            rhs[:, i]) for i in range(occ.shape[1])]
    return q @ np.array(cols).T


def eigen_orbitals(h, reference):
    """Occupied eigenvectors, phases fixed by a real positive overlap."""
    c = np.linalg.eigh(h)[1][:, :NOCC]
    overlap = np.sum(reference.conj() * c, axis=0)
    return c * (overlap.conj() / abs(overlap))


def aligned_orbitals(h, reference):
    """Occupied orbitals with a Hermitian positive overlap matrix."""
    c = np.linalg.eigh(h)[1][:, :NOCC]
    w, _, vh = np.linalg.svd(reference.conj().T @ c)
    return c @ vh.conj().T @ w.conj().T


def derivative(function):
    return (function(STEP) - function(-STEP)) / (2 * STEP)


def projector(h):
    c = np.linalg.eigh(h)[1][:, :NOCC]
    return c @ c.conj().T


h0, h1, en, occ = make_problem([-3.0, -2.3, -1.7, -1.0])
pt = sternheimer(h0, h1, en, occ)
h_occ = occ.conj().T @ h1 @ occ
gaps = en[None, :NOCC] - en[:NOCC, None]
rotation = np.where(np.eye(NOCC) == 1, 0, h_occ / (gaps + np.eye(NOCC)))

pt_numeric = derivative(lambda s: aligned_orbitals(h0 + s * h1, occ))
diag_numeric = derivative(lambda s: eigen_orbitals(h0 + s * h1, occ))
assert np.allclose(pt_numeric, pt, atol=1e-5)
assert np.allclose(diag_numeric, pt + occ @ rotation, atol=1e-5)
assert np.max(abs(rotation)) > 0.05


def multiplier(s):
    c = aligned_orbitals(h0 + s * h1, occ)
    return c.conj().T @ (h0 + s * h1) @ c


assert np.allclose(derivative(multiplier), h_occ, atol=1e-5)
p1_numeric = derivative(lambda s: projector(h0 + s * h1))
for orbitals1 in (pt, diag_numeric):
    p1 = orbitals1 @ occ.conj().T
    assert np.allclose(p1 + p1.conj().T, p1_numeric, atol=1e-5)
source = h1 @ occ - occ @ h_occ
assert np.all(np.linalg.norm(pt, axis=0) <=
              np.linalg.norm(source, axis=0) / (en[NOCC] - en[:NOCC]) + 1e-12)

# Fixed unequal occupations: the rotation must now appear in the density matrix.
filling = np.array([2.0, 1.3, 0.8, 0.4])


def weighted_matrix(s):
    c = eigen_orbitals(h0 + s * h1, occ)
    return (c * filling) @ c.conj().T


half = (pt * filling) @ occ.conj().T
extra = derivative(weighted_matrix) - half - half.conj().T
predicted = occ @ ((filling[None, :] - filling[:, None]) * rotation) @ occ.conj().T
assert np.allclose(extra, predicted, atol=1e-5)
assert np.max(abs(extra)) > 1e-2

# Exact degeneracy: parallel transport still works; eigenvectors select the
# basis that diagonalizes H1 inside the degenerate space.
g0, g1, gen, gocc = make_problem([-3.0, -3.0, -1.7, -1.0])
gpt = sternheimer(g0, g1, gen, gocc)
gp1 = gpt @ gocc.conj().T
assert np.allclose(gp1 + gp1.conj().T,
                   derivative(lambda s: projector(g0 + s * g1)), atol=1e-5)
pair = gocc[:, :2]
adapted = pair @ np.linalg.eigh(pair.conj().T @ g1 @ pair)[1]
true_pair = np.linalg.eigh(g0 + STEP * g1)[1][:, :2]
assert np.allclose(abs(adapted.conj().T @ true_pair), np.eye(2), atol=5e-3)

# ---------------------------------------------------------------- part 2
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e20      # eV angstrom^2
HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10                    # angstrom
DEPTH, WIDTH, COUPLING = 30.0, 0.8, 2.0                     # eV, A, eV A
HALF_BOX, SPACING = 8.0, 0.2                                # angstrom


def ground_state(centres, field=0.0, dx=SPACING):
    """Self-consistent orbitals, one doubly filled orbital per well."""
    m = round(HALF_BOX / dx)
    index = np.arange(-m, m + 1)
    x = index * dx
    k = index[:, None] - index[None, :]
    safe = np.where(k == 0, 1, k)
    sign = 1.0 - 2.0 * (abs(k) % 2)
    kinetic = KIN / dx**2 * np.where(k == 0, np.pi**2 / 3, 2 * sign / safe**2)
    v = field * x
    for centre in centres:
        v = v - DEPTH * np.exp(-(x - centre)**2 / (2 * WIDTH**2))
    density = np.zeros_like(x)
    for _ in range(400):
        h = kinetic + np.diag(v + COUPLING * density)
        e, c = np.linalg.eigh(h)
        new = 2 * np.sum(c[:, :len(centres)]**2, axis=1) / dx
        if np.max(abs(new - density)) < 2e-11:
            return dict(x=x, dx=dx, h=h, e=e, c=c, n=new, nocc=len(centres))
        density = density + 0.7 * (new - density)
    raise RuntimeError("self-consistency not reached")


def linear_response(gs, gauge):
    """Self-consistent first-order density and orbitals per unit field."""
    x, e, c, nocc = gs["x"], gs["e"], gs["c"], gs["nocc"]
    occ_r = c[:, :nocc]
    n1 = np.zeros_like(x)
    for _ in range(70):
        v1 = x + COUPLING * n1
        if gauge == "parallel":
            orb1 = sternheimer(gs["h"], np.diag(v1), e, occ_r)
        else:                       # sum over all other eigenstates
            element = c.T @ (v1[:, None] * occ_r)
            denominator = e[None, :nocc] - e[:, None]
            for i in range(nocc):
                element[i, i], denominator[i, i] = 0.0, 1.0
            orb1 = c @ (element / denominator)
        new = 4 * np.sum(occ_r * orb1, axis=1) / gs["dx"]
        change = np.max(abs(new - n1))
        n1 = n1 + 0.8 * (new - n1)
    assert change < 1e-8
    return n1, orb1, v1


def dipole_response(gs, n1):
    return -np.sum(gs["x"] * n1) * gs["dx"]


print(f"hbar^2/(2m) = {KIN:.5f} eV angstrom^2")
print(f"well depth = {DEPTH:.1f} eV, well width = {WIDTH:.1f} angstrom")
print(f"mean-field coupling K = {COUPLING:.1f} eV angstrom")
print(f"grid: -{HALF_BOX:.1f} to {HALF_BOX:.1f} angstrom, "
      f"spacing {SPACING:.1f} angstrom")
results = {}
for d in (3.0, 4.0, 5.0, 6.0):
    centres = (-d / 2, d / 2)
    gs = ground_state(centres)
    n1, orb_pt, v1 = linear_response(gs, "parallel")
    n1_diag, orb_diag, _ = linear_response(gs, "diagonal")
    assert np.max(abs(n1 - n1_diag)) < 1e-7
    step = 1e-2
    numeric = (ground_state(centres, step)["n"]
               - ground_state(centres, -step)["n"]) / (2 * step)
    assert np.max(abs(numeric - n1)) < 1e-5 * np.max(abs(n1))
    even, odd = gs["c"][:, 0], gs["c"][:, 1]
    split = gs["e"][1] - gs["e"][0]
    h_eo = abs(np.sum(odd * v1 * even))
    mix = h_eo / split
    one_orbital = np.max(abs(4 * even * orb_diag[:, 0])) / gs["dx"]
    alpha = dipole_response(gs, n1)
    results[d] = dict(gs=gs, split=split, h=h_eo, mix=mix, alpha=alpha)
    print(f"separation d = {d:.1f} angstrom:")
    print(f"  occupied splitting = {split:.4e} eV, "
          f"gap to empty = {gs['e'][2] - gs['e'][1]:.3f} eV")
    print(f"  |h| = {h_eo:.4f} angstrom, |A| = {mix:.4e} angstrom/eV")
    print(f"  norm of lower first-order orbital (angstrom/eV): "
          f"parallel {np.linalg.norm(orb_pt[:, 0]):.5f}, "
          f"diagonal {np.linalg.norm(orb_diag[:, 0]):.4e}")
    print(f"  largest density response at grid points (1/eV): lower orbital alone, diagonal "
          f"gauge {one_orbital:.4e}; total n1 {np.max(abs(n1)):.5f}")
    print(f"  dipole response = {alpha:.5f} angstrom^2/eV")

# The rotation seen in true self-consistent eigenstates at a small field.
gs3 = results[3.0]["gs"]
small = 1e-4
shifted = ground_state((-1.5, 1.5), small)["c"][:, 0]
measured = abs((gs3["c"][:, 1] @ shifted) / (gs3["c"][:, 0] @ shifted)) / small
assert abs(measured / results[3.0]["mix"] - 1) < 1e-3

# Refined grid, and the limit of two independent wells.
fine = ground_state((-2.0, 2.0), dx=SPACING / 2)
fine_alpha = dipole_response(fine, linear_response(fine, "parallel")[0])
assert abs(fine_alpha / results[4.0]["alpha"] - 1) < 1e-6
assert abs((fine["e"][1] - fine["e"][0]) / results[4.0]["split"] - 1) < 1e-6
single = ground_state((0.0,))
single_alpha = dipole_response(single, linear_response(single, "parallel")[0])
assert abs(results[6.0]["alpha"] / (2 * single_alpha) - 1) < 1e-3
assert abs(results[6.0]["h"] / 3.0 - 1) < 1e-3
print(f"twice the single-well dipole response = "
      f"{2 * single_alpha:.5f} angstrom^2/eV")

# Saturation of the mixing angle of the true eigenstates.
r5 = results[5.0]
gs5 = r5["gs"]
print("mixing angle of the lower orbital at d = 5.0 angstrom:")
for field in (1e-4, 1e-3, 1e-2):
    lower = ground_state((-2.5, 2.5), field)["c"][:, 0]
    angle = np.arctan2(abs(gs5["c"][:, 1] @ lower), abs(gs5["c"][:, 0] @ lower))
    two_state = 0.5 * np.arctan(2 * r5["h"] * field / r5["split"])
    assert abs(angle / two_state - 1) < 2e-3
    print(f"  F = {field:.4f} eV/angstrom: true {np.degrees(angle):.3f} deg, "
          f"two-state {np.degrees(two_state):.3f} deg, "
          f"first-order {np.degrees(r5['mix'] * field):.3f} deg")

# Contrast: frozen potential, two electrons in the lower orbital only.
x5 = gs5["x"]
x_eo = abs(np.sum(gs5["c"][:, 0] * x5 * gs5["c"][:, 1]))
tiny = 1e-3 * r5["split"] / x_eo


def lower_only_dipole(field):
    lower = np.linalg.eigh(gs5["h"] + np.diag(field * x5))[1][:, 0]
    return 2 * np.sum(x5 * lower**2)


transfer = -(lower_only_dipole(tiny) - lower_only_dipole(-tiny)) / (2 * tiny)
transfer_formula = 4 * x_eo**2 / r5["split"]
assert abs(transfer / transfer_formula - 1) < 1e-3
print("only lower orbital filled, frozen potential, d = 5.0 angstrom:")
print(f"  dipole response = {transfer:.4e} angstrom^2/eV, "
      f"mixing term alone = {transfer_formula:.4e} angstrom^2/eV")
print("main results at d = 5.0 angstrom in atomic units:")
print(f"  |A| = {r5['mix'] * HARTREE / BOHR:.4e} bohr/hartree")
print(f"  dipole response = {r5['alpha'] * HARTREE / BOHR**2:.4f} bohr^2/hartree")
print("every check passed")
```

It prints:

```
hbar^2/(2m) = 3.80998 eV angstrom^2
well depth = 30.0 eV, well width = 0.8 angstrom
mean-field coupling K = 2.0 eV angstrom
grid: -8.0 to 8.0 angstrom, spacing 0.2 angstrom
separation d = 3.0 angstrom:
  occupied splitting = 7.5115e-01 eV, gap to empty = 10.313 eV
  |h| = 1.4487 angstrom, |A| = 1.9287e+00 angstrom/eV
  norm of lower first-order orbital (angstrom/eV): parallel 0.02050, diagonal 1.9288e+00
  largest density response at grid points (1/eV): lower orbital alone, diagonal gauge 2.8252e+00; total n1 0.07021
  dipole response = 0.21142 angstrom^2/eV
separation d = 4.0 angstrom:
  occupied splitting = 7.6721e-02 eV, gap to empty = 12.076 eV
  |h| = 1.9974 angstrom, |A| = 2.6035e+01 angstrom/eV
  norm of lower first-order orbital (angstrom/eV): parallel 0.03318, diagonal 2.6035e+01
  largest density response at grid points (1/eV): lower orbital alone, diagonal gauge 3.9661e+01; total n1 0.05950
  dipole response = 0.16529 angstrom^2/eV
separation d = 5.0 angstrom:
  occupied splitting = 7.9414e-03 eV, gap to empty = 12.561 eV
  |h| = 2.4999 angstrom, |A| = 3.1480e+02 angstrom/eV
  norm of lower first-order orbital (angstrom/eV): parallel 0.03653, diagonal 3.1480e+02
  largest density response at grid points (1/eV): lower orbital alone, diagonal gauge 4.7083e+02; total n1 0.05940
  dipole response = 0.16235 angstrom^2/eV
separation d = 6.0 angstrom:
  occupied splitting = 8.2525e-04 eV, gap to empty = 12.677 eV
  |h| = 3.0000 angstrom, |A| = 3.6353e+03 angstrom/eV
  norm of lower first-order orbital (angstrom/eV): parallel 0.03728, diagonal 3.6353e+03
  largest density response at grid points (1/eV): lower orbital alone, diagonal gauge 5.5441e+03; total n1 0.05904
  dipole response = 0.16223 angstrom^2/eV
twice the single-well dipole response = 0.16222 angstrom^2/eV
mixing angle of the lower orbital at d = 5.0 angstrom:
  F = 0.0001 eV/angstrom: true 1.801 deg, two-state 1.801 deg, first-order 1.804 deg
  F = 0.0010 eV/angstrom: true 16.097 deg, two-state 16.097 deg, first-order 18.036 deg
  F = 0.0100 eV/angstrom: true 40.488 deg, two-state 40.487 deg, first-order 180.364 deg
only lower orbital filled, frozen potential, d = 5.0 angstrom:
  dipole response = 3.1480e+03 angstrom^2/eV, mixing term alone = 3.1479e+03 angstrom^2/eV
main results at d = 5.0 angstrom in atomic units:
  |A| = 1.6187e+04 bohr/hartree
  dipole response = 15.7759 bohr^2/hartree
every check passed
```
